**Tolman correction to the barrier of a spherical nucleus**

At fixed driving force g and flat interfacial energy γ, the law γ(r) = γ(1 − 2δ/r) changes the nucleation barrier by −6δ/r* to first order, where δ is the Tolman length and r* = 2γ/g. This is three times the relative change of the interfacial energy per area. The program asserts the coefficient −6 by numerical maximization, both with the radius-dependent γ(r) and with the tension frozen at the surface of tension. It also asserts that the change is only −2δ/r at fixed radius of tension. A separate diffuse-interface model, with its barrier integrated from the critical profile, gives −6.00000 in the large-nucleus limit for both signs of δ. Further assertions cover the equimolar radius, the link between barrier slope and nucleus volume, and the misfit-strain energy. For γ = 0.40 eV/nm², g = 1.0 eV/nm³ and δ = 0.02 nm, the first-order change is −15 %, or −0.161 eV. At the same δ/r*, the diffuse model gives −16.1 % for a thin interface and −34.8 % for a broad one, so the interface width must also be small against r*.

## Verification by program

```python
"""Tolman correction to the barrier of a spherical nucleus.

Result under test: at fixed driving force g (energy per volume) and planar
interfacial energy gamma, the law gamma(r) = gamma*(1 - 2*delta/r) changes the
barrier W by the relative amount -6*delta/r0 to first order, r0 = 2*gamma/g.
This is three times the relative change -2*delta/r0 of the interfacial energy.
delta: Tolman length, positive if the equimolar surface lies outside the
surface of tension.  Sharp-interface lengths are in nm and energies in eV.
The diffuse-interface model uses reduced units: gradient coefficient 1,
order parameter 0 in the parent phase and 1 in the nucleus at coexistence,
inverse decay lengths k_out (parent side) and k_in (nucleus side).
"""
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

pi = np.pi


def work(r, gamma, g, delta=0.0, ell=0.0):
    """Work to form a sphere; ell**2/r**2 is an optional next curvature term."""
    tension = gamma * (1 - 2 * delta / r + ell**2 / r**2)
    return 4 * pi * r**2 * tension - 4 * pi * r**3 * g / 3


def maximum(gamma, g, delta=0.0, ell=0.0):
    """Critical radius and barrier by direct numerical maximization."""
    r0 = 2 * gamma / g
    res = minimize_scalar(lambda r: -work(r, gamma, g, delta, ell),
                          bounds=(0.4 * r0, 2 * r0), method="bounded",
                          options={"xatol": 1e-10})
    return res.x, -res.fun


def tension_closure(gamma, g, delta):
    """Surface of tension: maximize with the tension frozen, self-consistently."""
    r = 2 * gamma / g
    for _ in range(60):
        frozen = gamma * (1 - 2 * delta / r)
        r, barrier = maximum(frozen, g)
    return r, barrier, frozen


# ---------- sharp-interface example ----------
gamma, g, delta, T = 0.40, 1.0, 0.02, 600.0
kT = boltzmann * T / charge
r0 = 2 * gamma / g
W0 = 16 * pi * gamma**3 / (3 * g**2)
x = delta / r0
r_num, W_num = maximum(gamma, g)
assert abs(r_num - r0) < 1e-6 and abs(W_num - W0) < 1e-10

# Taylor coefficients in delta/r0 from numerically found maxima
s = 1e-3
up, down = maximum(gamma, g, s * r0)[1] / W0, maximum(gamma, g, -s * r0)[1] / W0
c1_max, c2_max = (up - down) / (2 * s), (up + down - 2) / (2 * s**2)
up = tension_closure(gamma, g, s * r0)[1] / W0
down = tension_closure(gamma, g, -s * r0)[1] / W0
c1_ten, c2_ten = (up - down) / (2 * s), (up + down - 2) / (2 * s**2)
assert abs(c1_max + 6) < 1e-3 and abs(c1_ten + 6) < 1e-3
assert abs(c2_max - 3) < 1e-2 and abs(c2_ten) < 1e-2

r_eq, W_eq = maximum(gamma, g, delta)
r_ten, W_ten, gamma_ten = tension_closure(gamma, g, delta)
assert abs(r_eq - r0 * (1 + np.sqrt(1 - 4 * x)) / 2) < 1e-6
assert abs(r_ten - r0 * (1 + np.sqrt(1 - 8 * x)) / 2) < 1e-6
dW_first = -6 * x * W0

# same actual radius instead of same driving force
gamma_r = gamma * (1 - 2 * x)
W_fixed_r = maximum(gamma_r, 2 * gamma_r / r0)[1]
assert abs(W_fixed_r / W0 - 1 + 2 * x) < 1e-8


def curvature_in_volume(r, d):
    """Second derivative of the work with respect to nucleus volume."""
    v = 4 * pi * r**3 / 3
    h = 1e-3 * v
    f = [work((3 * u / (4 * pi))**(1 / 3), gamma, g, d) for u in (v - h, v, v + h)]
    return (f[0] - 2 * f[1] + f[2]) / h**2


zeldovich_ratio = np.sqrt(curvature_in_volume(r_eq, delta)
                          / curvature_in_volume(r0, 0.0))

# ---------- diffuse-interface model ----------
nodes, weights = np.polynomial.legendre.leggauss(600)


def integrate(f, a, b):
    return (b - a) / 2 * np.sum(weights * f((a + b) / 2 + (b - a) / 2 * nodes))


def planar(k_out, k_in):
    """Interfacial energy and Tolman length from the planar profile alone."""
    c = k_in / (k_out + k_in)
    L_in, L_out = 40 / k_in, 40 / k_out

    def slope2_in(z):
        return ((1 - c) * k_in * np.exp(k_in * z))**2

    def slope2_out(z):
        return (c * k_out * np.exp(-k_out * z))**2

    energy = integrate(slope2_in, -L_in, 0) + integrate(slope2_out, 0, L_out)
    z_s = (integrate(lambda z: z * slope2_in(z), -L_in, 0)
           + integrate(lambda z: z * slope2_out(z), 0, L_out)) / energy
    z_e = (integrate(lambda z: -(1 - c) * np.exp(k_in * z), -L_in, 0)
           + integrate(lambda z: c * np.exp(-k_out * z), 0, L_out))
    return energy, z_e - z_s


def nucleus(R, k_out, k_in):
    """Exact critical nucleus whose wells join at radius R.

    Returns driving force, barrier (integrated energy) and equimolar radius."""
    c = k_in / (k_out + k_in)
    a_out = k_out + 1 / R
    a_in = k_in / np.tanh(k_in * R) - 1 / R
    field = (c * a_out - (1 - c) * a_in) / (a_out / k_out**2 + a_in / k_in**2)
    p_out, p_in = field / k_out**2, 1 + field / k_in**2
    assert p_out < c < p_in
    e_out = k_out**2 * p_out**2 / 2 - field * p_out
    e_in = k_in**2 * (p_in - 1)**2 / 2 - field * p_in

    def inside(r):
        ratio = (np.exp(-k_in * (R - r)) * (1 - np.exp(-2 * k_in * r))
                 / (1 - np.exp(-2 * k_in * R)))
        dev = (c - p_in) * R / r * ratio
        return p_in + dev, dev * (k_in / np.tanh(k_in * r) - 1 / r)

    def outside(r):
        dev = (c - p_out) * R / r * np.exp(-k_out * (r - R))
        return p_out + dev, -dev * (k_out + 1 / r)

    def energy_in(r):
        p, dp = inside(r)
        return r**2 * (dp**2 / 2 + k_in**2 * (p - 1)**2 / 2 - field * p - e_out)

    def energy_out(r):
        p, dp = outside(r)
        return r**2 * (dp**2 / 2 + k_out**2 * p**2 / 2 - field * p - e_out)

    far = R + 40 / k_out
    barrier = 4 * pi * (integrate(energy_in, 0, R) + integrate(energy_out, R, far))
    excess = (integrate(lambda r: r**2 * (inside(r)[0] - p_out), 0, R)
              + integrate(lambda r: r**2 * (outside(r)[0] - p_out), R, far))
    return e_out - e_in, barrier, (3 * excess / (p_in - p_out))**(1 / 3)


def large_nucleus_limits(k_out, k_in):
    """Extrapolate barrier coefficient and equimolar shift to zero curvature."""
    tension, tolman = planar(k_out, k_in)
    inv_r, coef, shift = [], [], []
    for R in (20.0, 40.0, 80.0, 160.0):
        force, barrier, R_e = nucleus(R, k_out, k_in)
        rc = 2 * tension / force
        classical = 16 * pi * tension**3 / (3 * force**2)
        inv_r.append(1 / rc)
        coef.append((barrier / classical - 1) * rc / tolman)
        shift.append((rc - R_e) / tolman)
    return tolman, np.polyfit(inv_r, coef, 3)[-1], np.polyfit(inv_r, shift, 3)[-1]


limits = [large_nucleus_limits(1.0, 2.0), large_nucleus_limits(2.0, 1.0)]
assert limits[0][0] > 0 > limits[1][0]
for tolman, coef, shift in limits:
    assert abs(coef + 6) < 5e-3
    assert abs(shift - 1) < 5e-3

# the barrier falls with driving force at a rate equal to the nucleus volume
lo, mid, hi = (nucleus(R, 1.0, 2.0) for R in (19.99, 20.0, 20.01))
volume_from_slope = -(hi[1] - lo[1]) / (hi[0] - lo[0])
volume_from_profile = 4 * pi * mid[2]**3 / 3
assert abs(volume_from_slope / volume_from_profile - 1) < 1e-4


def model_at_same_x(k_out, k_in):
    """Relative barrier change when delta/r0 equals that of the example."""
    tension, tolman = planar(k_out, k_in)
    target = tolman / x
    R = brentq(lambda q: 2 * tension / nucleus(q, k_out, k_in)[0] - target, 1, 100)
    force, barrier, _ = nucleus(R, k_out, k_in)
    change = barrier / (16 * pi * tension**3 / (3 * force**2)) - 1
    return r0 / (target * k_out), r0 / (target * k_in), change


thin = model_at_same_x(1.0, 2.0)
broad = model_at_same_x(1.0, 1.2)
assert abs(broad[2] + 6 * x) > abs(thin[2] + 6 * x)

# ---------- sizes of neglected effects ----------
ell = 0.10
W_ell = maximum(gamma, g, 0.0, ell)[1]
assert abs(W_ell / W0 - 1 - 3 * ell**2 / r0**2) < 1e-8

bulk_GPa, shear_GPa, misfit = 20.0, 10.0, 0.02
to_eV_nm3 = 1e9 * 1e-27 / charge
# matrix displacement b/r**2 around a unit sphere; energy per nucleus volume
matrix = quad(lambda r: 3 * r**2 * shear_GPa
              * ((-2 / r**3)**2 + 2 * (1 / r**3)**2), 1, np.inf)[0]
elastic = minimize_scalar(lambda b: 4.5 * bulk_GPa * (b - 1)**2 + matrix * b**2)
strain_energy = elastic.fun * misfit**2 * to_eV_nm3
formula = (18 * bulk_GPa * shear_GPa / (3 * bulk_GPa + 4 * shear_GPa)
           * misfit**2 * to_eV_nm3)
assert abs(strain_energy / formula - 1) < 1e-6
W_strain = maximum(gamma, g - strain_energy)[1]

T_melt, dT = 900.0, 10.0
W_hot = maximum(gamma, g * (T_melt - T - dT) / (T_melt - T))[1]
W_gamma = maximum(1.05 * gamma, g)[1]
hemisphere = minimize_scalar(
    lambda r: -(2 * pi * r**2 * gamma - 2 * pi * r**3 * g / 3),
    bounds=(0.4 * r0, 2 * r0), method="bounded")
W_wall = -hemisphere.fun


def percent(W):
    return 100 * (W / W0 - 1)


J_m2 = charge * 1e18
print(f"planar interfacial energy: {gamma:.2f} eV/nm^2 = {gamma*J_m2:.4f} J/m^2")
print(f"driving force: {g:.2f} eV/nm^3")
print(f"Tolman length: {delta:.3f} nm")
print(f"temperature: {T:.0f} K, kT: {kT:.5f} eV")
print(f"uncorrected critical radius r*: {r0:.4f} nm")
print(f"uncorrected barrier W0: {W0:.4f} eV = {W0/kT:.2f} kT")
print(f"delta/r*: {x:.4f}")
print(f"first-order interfacial-energy change: {-200*x:.2f} %")
print(f"first-order barrier change: {-600*x:.2f} % = {dW_first:.4f} eV")
print(f"first-order corrected barrier: {W0+dW_first:.4f} eV")
print(f"full maximum, radius: {r_eq:.4f} nm")
print(f"full maximum, barrier: {W_eq:.4f} eV, change {percent(W_eq):.3f} %")
print(f"tension closure, radius: {r_ten:.4f} nm")
print(f"tension closure, interfacial energy: {gamma_ten:.4f} eV/nm^2")
print(f"tension closure, barrier: {W_ten:.4f} eV, change {percent(W_ten):.3f} %")
print(f"change at fixed radius of tension r*: {percent(W_fixed_r):.2f} %")
print(f"full maximum, x and x^2 coefficients: {c1_max:.4f}, {c2_max:.3f}")
print(f"tension closure, x and x^2 coefficients: {c1_ten:.4f}, {abs(c2_ten):.3f}")
print(f"rate factor, first-order exponential: {np.exp(-dW_first/kT):.2f}")
print(f"rate factor, full-maximum exponential: {np.exp((W0-W_eq)/kT):.2f}")
print(f"Zeldovich factor ratio, full maximum: {zeldovich_ratio:.4f}")
for tolman, coef, shift in limits:
    print(f"diffuse model, planar delta: {tolman:.4f} (reduced length)")
    print(f"  extrapolated barrier coefficient: {coef:.5f}")
    print(f"  extrapolated (r*-R_equimolar)/delta: {shift:.5f}")
print(f"volume from barrier slope: {volume_from_slope:.2f} (reduced)")
print(f"volume from profile: {volume_from_profile:.2f} (reduced)")
for name, case in (("thin", thin), ("broad", broad)):
    print(f"{name} interface scaled to r*, decay lengths out/in: "
          f"{case[0]:.3f}/{case[1]:.3f} nm")
    print(f"  barrier change at same delta/r*: {100*case[2]:.2f} %")
print("neglected effects, each relative to W0:")
print(f"next curvature term, length {ell:.2f} nm: {percent(W_ell):+.2f} %")
print(f"elastic inputs K, G: {bulk_GPa:.0f}, {shear_GPa:.0f} GPa; "
      f"linear misfit: {misfit:.3f}")
print(f"unrelaxed strain energy: {strain_energy:.4f} eV/nm^3")
print(f"strain effect on barrier: {percent(W_strain):+.2f} %")
print(f"neutral wall (hemisphere): {percent(W_wall):+.2f} %")
print(f"{dT:.0f} K hotter, g linear in undercooling below {T_melt:.0f} K: {percent(W_hot):+.2f} %")
print(f"interfacial energy 5 % higher: {percent(W_gamma):+.2f} %")
print("success")
```

Output:

```
planar interfacial energy: 0.40 eV/nm^2 = 0.0641 J/m^2
driving force: 1.00 eV/nm^3
Tolman length: 0.020 nm
temperature: 600 K, kT: 0.05170 eV
uncorrected critical radius r*: 0.8000 nm
uncorrected barrier W0: 1.0723 eV = 20.74 kT
delta/r*: 0.0250
first-order interfacial-energy change: -5.00 %
first-order barrier change: -15.00 % = -0.1608 eV
first-order corrected barrier: 0.9115 eV
full maximum, radius: 0.7795 nm
full maximum, barrier: 0.9135 eV, change -14.809 %
tension closure, radius: 0.7578 nm
tension closure, interfacial energy: 0.3789 eV/nm^2
tension closure, barrier: 0.9113 eV, change -15.015 %
change at fixed radius of tension r*: -5.00 %
full maximum, x and x^2 coefficients: -6.0000, 3.000
tension closure, x and x^2 coefficients: -6.0000, 0.000
rate factor, first-order exponential: 22.44
rate factor, full-maximum exponential: 21.57
Zeldovich factor ratio, full maximum: 1.0260
diffuse model, planar delta: 0.2500 (reduced length)
  extrapolated barrier coefficient: -6.00000
  extrapolated (r*-R_equimolar)/delta: 1.00000
diffuse model, planar delta: -0.2500 (reduced length)
  extrapolated barrier coefficient: -6.00000
  extrapolated (r*-R_equimolar)/delta: 1.00000
volume from barrier slope: 36083.28 (reduced)
volume from profile: 36083.29 (reduced)
thin interface scaled to r*, decay lengths out/in: 0.080/0.040 nm
  barrier change at same delta/r*: -16.13 %
broad interface scaled to r*, decay lengths out/in: 0.240/0.200 nm
  barrier change at same delta/r*: -34.81 %
neglected effects, each relative to W0:
next curvature term, length 0.10 nm: +4.69 %
elastic inputs K, G: 20, 10 GPa; linear misfit: 0.020
unrelaxed strain energy: 0.0899 eV/nm^3
strain effect on barrier: +20.73 %
neutral wall (hemisphere): -50.00 %
10 K hotter, g linear in undercooling below 900 K: +7.02 %
interfacial energy 5 % higher: +15.76 %
success
```
